# Shell Effects and Twist Averaging for Free Electrons in a Cubic Cell: test program

```python
# Result under test: for free electrons in a cubic periodic cell, averaging the
# kinetic energy over boundary twists at fixed electron number N strongly reduces
# the shell oscillation and leaves a non-negative residual error; averaging at
# fixed chemical potential reproduces the infinite system.
# Symbols: r_s density parameter (bohr), L cell side (bohr), theta twist in units
# of 2*pi, q = n + theta reduced wave vector (n integer), M = N/2 filled orbitals,
# R reduced Fermi radius, S = sum of |q|^2 over the M filled orbitals.
# Hartree atomic units; each orbital holds two electrons.
import itertools
import numpy as np
from scipy import constants

r_s = 2.0
closed_shells = [14, 38, 54, 66]
hartree_ev = constants.physical_constants["Hartree energy in eV"][0]
integers = np.array(list(itertools.product(range(-4, 5), repeat=3)), float)


def cell_side(number):
    return r_s * (4 * np.pi * number / 3) ** (1 / 3)


def energy_per_electron(orbital_sum, number):
    return (2 * np.pi / cell_side(number)) ** 2 * orbital_sum / number


def sorted_levels(twists, keep=80):
    """Lowest values of |n + theta|^2 for each twist."""
    twists = np.atleast_2d(twists)
    squares = np.zeros((len(twists), len(integers)))
    for axis in range(3):
        squares += (twists[:, axis, None] + integers[None, :, axis]) ** 2
    squares.sort(axis=1)
    return squares[:, :keep].copy()


def reduced_grid(per_axis):
    """Symmetry-distinct midpoint twists and normalized weights (even grid)."""
    points, weights = [], []
    for triple in itertools.combinations_with_replacement(range(per_axis // 2), 3):
        points.append([(i + 0.5) / per_axis for i in triple])
        weights.append({1: 1, 2: 3, 3: 6}[len(set(triple))])
    weights = np.array(weights, float)
    return np.array(points), weights / weights.sum()


# Infinite system from the Fermi sphere
k_fermi = (9 * np.pi / 4) ** (1 / 3) / r_s
t_infinite = 0.3 * k_fermi ** 2

# Twisted boundary condition tested by finite differences in real space
number = 54
side = cell_side(number)
mesh = 400
step = side / mesh
for theta in ([0.0, 0.0, 0.0], [0.10, 0.23, 0.37]):
    axis_levels = []
    for component in theta:
        ham = np.diag(np.full(mesh, 1 / step ** 2)).astype(complex)
        index = np.arange(mesh - 1)
        ham[index, index + 1] = ham[index + 1, index] = -0.5 / step ** 2
        ham[-1, 0] = -0.5 / step ** 2 * np.exp(2j * np.pi * component)
        ham[0, -1] = np.conj(ham[-1, 0])
        axis_levels.append(np.linalg.eigvalsh(ham)[:9])
    a, b, c = axis_levels
    levels_3d = (a[:, None, None] + b[None, :, None] + c[None, None, :]).ravel()
    mesh_energy = 2 * np.sort(levels_3d)[:number // 2].sum() / number
    wave_sum = sorted_levels(np.array(theta))[0, :number // 2].sum()
    wave_energy = energy_per_electron(wave_sum, number)
    # second-order mesh error is about (k*step)^2/12, below 1e-4 here
    assert abs(mesh_energy / wave_energy - 1) < 3e-4

# Symmetry reduction tested against a complete grid
axis = (np.arange(8) + 0.5) / 8 - 0.5
full_levels = sorted_levels(np.array(list(itertools.product(axis, repeat=3))))
small_points, small_weights = reduced_grid(8)
small_levels = sorted_levels(small_points)
assert np.allclose(full_levels.mean(axis=0), small_weights @ small_levels, atol=1e-10)

# Twist averages on successively finer grids
averages = {}
twist_counts = {}
for per_axis in (2, 4, 8, 16, 32, 64):
    points, weights = reduced_grid(per_axis)
    levels = sorted_levels(points)
    twist_counts[per_axis] = len(points)
    averages[per_axis] = np.cumsum(weights @ levels)
# levels and weights now belong to the finest grid
zero_levels = sorted_levels(np.zeros(3))[0]
zero_sums = np.cumsum(zero_levels)

print(f"density parameter r_s = {r_s:.1f} bohr")
print(f"Fermi wave vector = {k_fermi:.5f} 1/bohr")
print(f"infinite-system energy = {1000 * t_infinite:.3f} mHa per electron")
print(f"infinite-system energy = {t_infinite * hartree_ev:.4f} eV per electron")
print("energies below: mHa per electron; errors relative to infinite system")

zero_errors, mean_errors = [], []
for number in closed_shells:
    filled = number // 2
    assert zero_levels[filled] - zero_levels[filled - 1] > 0.5
    radius = (3 * filled / (4 * np.pi)) ** (1 / 3)
    sphere_sum = 4 * np.pi * radius ** 5 / 5
    t_zero = energy_per_electron(zero_sums[filled - 1], number)
    t_mean = energy_per_electron(averages[64][filled - 1], number)
    ratio_formula = (40 * np.pi ** 2 * zero_sums[filled - 1]
                     / (3 * (3 * np.pi ** 2) ** (2 / 3) * number ** (5 / 3)))
    assert abs(t_zero / t_infinite - ratio_formula) < 1e-10

    # Fixed chemical potential: number and energy must match the Fermi sphere
    below = levels < radius ** 2
    assert not below[:, -1].any()
    counts = below.sum(axis=1)
    mean_count = weights @ counts
    mean_sphere = weights @ (levels * below).sum(axis=1)
    # tolerances cover the jumps of occupation on a finite twist grid
    assert abs(mean_count / filled - 1) < 3e-4
    assert abs(mean_sphere / sphere_sum - 1) < 6e-4
    number_sd = 2 * np.sqrt(weights @ (counts - mean_count) ** 2)

    # Fixed number: excess equals the cost of moved occupations
    lowest = np.arange(levels.shape[1]) < filled
    changed = below != lowest[None, :]
    cost = weights @ (np.abs(levels - radius ** 2) * changed).sum(axis=1)
    excess = averages[64][filled - 1] - sphere_sum
    assert cost > 0 and abs(excess / cost - 1) < 0.01
    coarse_excess = averages[32][filled - 1] - sphere_sum
    assert abs(coarse_excess / excess - 1) < 0.05

    each_twist = energy_per_electron(levels[:, :filled].sum(axis=1), number)
    twist_sd = np.sqrt(weights @ (each_twist - t_mean) ** 2)
    zero_errors.append(100 * (t_zero / t_infinite - 1))
    mean_errors.append(100 * (t_mean / t_infinite - 1))
    print(f"N = {number}: L = {cell_side(number):.4f} bohr, "
          f"S at zero twist = {zero_sums[filled - 1]:.0f}, R = {radius:.4f}")
    print(f"  zero twist: {1000 * t_zero:.3f} mHa, error {zero_errors[-1]:+.3f} %")
    print(f"  fixed-N twist average: {1000 * t_mean:.3f} mHa, "
          f"error {mean_errors[-1]:+.3f} %")
    print(f"  standard deviation over twists = {1000 * twist_sd:.3f} mHa")
    print(f"  reduced excess = {excess:.4f}, moved-occupation cost = {cost:.4f}")
    print(f"  fixed chemical potential: mean N = {2 * mean_count:.3f}, "
          f"standard deviation of N = {number_sd:.3f}")

zero_spread = max(zero_errors) - min(zero_errors)
mean_spread = max(mean_errors) - min(mean_errors)
assert mean_spread < zero_spread / 3
print(f"closed-shell error spread, zero twist = {zero_spread:.3f} percentage points")
print(f"closed-shell error spread, averaged = {mean_spread:.3f} percentage points")

# All even electron numbers in the same range, including open shells
scan = np.arange(14, 67, 2)
scan_zero = np.array([100 * (energy_per_electron(zero_sums[n // 2 - 1], n)
                             / t_infinite - 1) for n in scan])
scan_mean = np.array([100 * (energy_per_electron(averages[64][n // 2 - 1], n)
                             / t_infinite - 1) for n in scan])
rms_zero = np.sqrt(np.mean(scan_zero ** 2))
rms_mean = np.sqrt(np.mean(scan_mean ** 2))
assert scan_mean.min() > 0
assert scan_zero.min() < 0 < scan_zero.max()
assert rms_mean < rms_zero / 3
print(f"even N from {scan[0]} to {scan[-1]}:")
print(f"  zero-twist error range = {scan_zero.min():+.3f} to {scan_zero.max():+.3f} %")
print(f"  largest zero-twist error occurs at N = {scan[np.argmax(scan_zero)]}")
print(f"  averaged error range = {scan_mean.min():+.3f} to {scan_mean.max():+.3f} %")
print(f"  rms error: zero twist {rms_zero:.3f} %, averaged {rms_mean:.3f} %")

print("twist-grid convergence for N = 54:")
for per_axis, sums in averages.items():
    error = 100 * (energy_per_electron(sums[26], 54) / t_infinite - 1)
    print(f"  {per_axis} per axis, {twist_counts[per_axis]} distinct twists: "
          f"error {error:+.3f} %")
print("all good")
```

Printed output:

```
density parameter r_s = 2.0 bohr
Fermi wave vector = 0.95958 1/bohr
infinite-system energy = 276.238 mHa per electron
infinite-system energy = 7.5168 eV per electron
energies below: mHa per electron; errors relative to infinite system
N = 14: L = 7.7703 bohr, S at zero twist = 6, R = 1.1867
  zero twist: 280.228 mHa, error +1.445 %
  fixed-N twist average: 278.926 mHa, error +0.973 %
  standard deviation over twists = 16.299 mHa
  reduced excess = 0.0576, moved-occupation cost = 0.0576
  fixed chemical potential: mean N = 13.997, standard deviation of N = 1.697
N = 38: L = 10.8390 bohr, S at zero twist = 30, R = 1.6553
  zero twist: 265.291 mHa, error -3.963 %
  fixed-N twist average: 276.937 mHa, error +0.253 %
  standard deviation over twists = 6.184 mHa
  reduced excess = 0.0791, moved-occupation cost = 0.0791
  fixed chemical potential: mean N = 38.003, standard deviation of N = 2.586
N = 54: L = 12.1859 bohr, S at zero twist = 54, R = 1.8611
  zero twist: 265.855 mHa, error -3.759 %
  fixed-N twist average: 276.827 mHa, error +0.213 %
  standard deviation over twists = 3.282 mHa
  reduced excess = 0.1197, moved-occupation cost = 0.1197
  fixed chemical potential: mean N = 53.999, standard deviation of N = 3.243
N = 66: L = 13.0289 bohr, S at zero twist = 78, R = 1.9898
  zero twist: 274.850 mHa, error -0.502 %
  fixed-N twist average: 276.909 mHa, error +0.243 %
  standard deviation over twists = 1.512 mHa
  reduced excess = 0.1906, moved-occupation cost = 0.1906
  fixed chemical potential: mean N = 66.000, standard deviation of N = 4.287
closed-shell error spread, zero twist = 5.407 percentage points
closed-shell error spread, averaged = 0.760 percentage points
even N from 14 to 66:
  zero-twist error range = -3.963 to +11.967 %
  largest zero-twist error occurs at N = 20
  averaged error range = +0.155 to +1.121 %
  rms error: zero twist 5.474 %, averaged 0.513 %
twist-grid convergence for N = 54:
  2 per axis, 1 distinct twists: error +0.808 %
  4 per axis, 4 distinct twists: error +0.224 %
  8 per axis, 20 distinct twists: error +0.238 %
  16 per axis, 120 distinct twists: error +0.210 %
  32 per axis, 816 distinct twists: error +0.213 %
  64 per axis, 5984 distinct twists: error +0.213 %
all good
```
